# Depolarization Shift and the Kohn Theorem in a Parabolic Quantum Well, part 2

Which resonance does a uniform field along $z$ excite in a parabolic well filled with electrons (charge $-e$, mass $m$, permittivity $\varepsilon$, SI units)? The potential energy is $V=V_{\rm ext}+V_H$, with $V_{\rm ext}=\tfrac12m\omega_0^2z^2$, $\ell=\sqrt{\hbar/(m\omega_0)}$ and

$$V_H''=-\frac{e^2}{\varepsilon}n,\qquad V_H(z)=-\frac{e^2}{2\varepsilon}\int|z-z'|\,n(z')\,dz'. \tag{1}$$

The real subband functions $\varphi_i$ have energies $E_i$ and thermal populations $N_i$ per area; $n=\sum_iN_i\varphi_i^2$ and $N_s=\int n\,dz$. For a pair $p=(i,j)$, $i<j$: $E_p=E_j-E_i$, $\Delta N_p=N_i-N_j$, $\rho_p=\varphi_i\varphi_j$, $z_p=\langle j|z|i\rangle$, $G_p(z)=\int_{-\infty}^z\rho_p\,dz'$.

The field adds $U\cos\omega t$, $U=eFz$. The total perturbation $\delta V=U+\delta V_H$, where $\delta V_H$ is the Hartree potential of $\delta n$, produces

$$\delta n=\sum_p\frac{2\,\Delta N_pE_p}{(\hbar\omega)^2-E_p^2}\,\langle j|\delta V|i\rangle\,\rho_p . \tag{4}$$

**Theorem 1.** The resonances $(\hbar\omega)^2$ are the eigenvalues of

$$A_{pq}=E_p^2\,\delta_{pq}+2s_pK_{pq}s_q,\qquad s_p=\sqrt{\Delta N_pE_p}, \tag{6}$$

with $K_{pq}=(e^2/\varepsilon)\int G_pG_q\,dz$. Writing $\delta n=\sum_pc_p\rho_p$, $c_p=s_py_p$ and $U_p=\langle j|U|i\rangle$,

$$\left[(\hbar\omega)^2-A\right]y=2\,(s_pU_p). \tag{8}$$

For $U=eFz$ the right side is $2eFX$, $X_p=s_pz_p$. With normalized eigenvectors $v_k$ and eigenvalues $\epsilon_k^2$ of $A$, the dipole response is

$$D=\frac{eFN_s\hbar^2}{m}\sum_k\frac{f_k}{(\hbar\omega)^2-\epsilon_k^2},\qquad f_k=\frac{2m}{\hbar^2N_s}(X\cdot v_k)^2 . \tag{12}$$

**Lemma 3.** $\sum_kf_k=1$.

Keeping only $0\to1$ (index 1 in $A_{11}$), with $E_{10}=E_1-E_0$, $\Delta N=N_0-N_1$, $S=\int G_{01}^2\,dz$, gives the single-transition formula

$$(\hbar\omega)^2=A_{11}=E_{10}^2+2E_{10}\,\Delta N\,\frac{e^2S}{\varepsilon}. \tag{10}$$

The depolarization shift is the resonance energy minus $E_{10}$; softening is the lowering of $E_{10}$ by the Hartree field.

**Lemma 4 (softening identity).** For every pair of the parabola,

$$E_p^2z_p=(\hbar\omega_0)^2z_p+\frac{\hbar^2}{m}\langle j|V_H'|i\rangle . \tag{13}$$

**Lemma 5.**

$$n'=-\frac{2m}{\hbar^2}\sum_p\Delta N_pE_pz_p\,\rho_p . \tag{15}$$

In the earlier quartic example, a parabola with an added $z^4$ term, filling to $N_s=1\times10^{11}$ cm$^{-2}$ put the resonance at 17.618 meV, 0.30 meV above the empty well's spacing.

### The theorem

**Theorem 2.** In the parabolic well, within time-dependent Hartree theory and with all transitions kept, a uniform field along $z$ excites one resonance. It lies at $\hbar\omega_0$ for every density and temperature and carries the whole dipole strength. Moreover,

$$AX=(\hbar\omega_0)^2X . \tag{16}$$

*Proof.* Try a rigid displacement of the density by $a\cos\omega t$. To first order $\delta n=-an'$. The potential (1) depends on distances alone, so it moves with the density, and $\delta V_H=-aV_H'$. The total perturbation is $\delta V=eFz-aV_H'$. Choose $a$ according to the equation of motion of a driven oscillator,

$$m(\omega_0^2-\omega^2)\,a=-eF. \tag{17}$$

With $\langle j|V_H'|i\rangle=(m/\hbar^2)[E_p^2-(\hbar\omega_0)^2]z_p$ from Lemma 4,

$$\langle j|\delta V|i\rangle=\left[-ma(\omega_0^2-\omega^2)-\frac{maE_p^2}{\hbar^2}+ma\omega_0^2\right]z_p=\frac{ma}{\hbar^2}\left[(\hbar\omega)^2-E_p^2\right]z_p .$$

The bracket cancels the denominator in the response (4), which becomes

$$\delta n=\frac{2ma}{\hbar^2}\sum_p\Delta N_pE_pz_p\,\rho_p=-an' ,$$

by Lemma 5. The assumed motion thus reproduces itself.

In the notation of Theorem 1 this solution has $c_p=(2ma/\hbar^2)s_p^2z_p$, so $y=(2ma/\hbar^2)X$. Equation (8) reads

$$\frac{2ma}{\hbar^2}\left[(\hbar\omega)^2-A\right]X=2eFX=2ma(\omega^2-\omega_0^2)X .$$

The last step uses (17). Division by $2ma/\hbar^2$ leaves (16). Hence $X$ is an eigenvector of $A$. All other eigenvectors can be chosen orthogonal to $X$, and by (12) they have $f_k=0$. Lemma 3 then gives $f=1$ for the mode $X$. $\square$

The spacing $E_{10}$ and the resonance answer different questions. $E_{10}$ belongs to one electron moving in the fixed field of the others. In the resonance all electrons move together and carry their Hartree field with them. This field exerts no net force on the moving distribution, and the parabola alone pulls it back.

### The balance for each transition

Write out row $p$ of (16) and divide by $s_p$:

$$E_p^2z_p+2\sum_qK_{pq}\Delta N_qE_qz_q=(\hbar\omega_0)^2z_p .$$

For $z_p\neq0$ this becomes

$$E_p^2-(\hbar\omega_0)^2=-2\sum_qK_{pq}\,\Delta N_qE_q\,\frac{z_q}{z_p}. \tag{18}$$

For $p=01$ the left side is the Hartree softening, expressed in squared energies, and the right side is minus the depolarization term. This is the exact cancellation. The part of the depolarization term with $q=01$ is $2E_{10}\Delta N\,e^2S/\varepsilon$, which appears in the single-transition formula (10). The other transitions supply the remainder. Formula (10) alone therefore does not cancel the softening completely, unless this remainder vanishes.

### Low density

**Corollary.** Let $k_BT\ll\hbar\omega_0$, let the density be low, and let only subband 0 be populated. Then

$$\hbar\omega_0-E_{10}=\frac{e^2N_sS}{\varepsilon}+O(N_s^2),\qquad S=\frac{\ell}{2\sqrt{2\pi}}+O(N_s). \tag{19}$$

The single-transition formula yields $\hbar\omega_0$ up to an error of order $N_s^2$, which is not negative at leading order.

*Proof.* In the empty parabola $z$ connects subband 0 with subband 1 alone. The Hartree potential is of order $N_s$, so $z_{0q}=O(N_s)$ for $q\neq1$. In (18) each term with $q\ne01$ contains a further factor $N_s$ and is of order $N_s^2$. To first order the left side is $2\hbar\omega_0(E_{10}-\hbar\omega_0)$ and the right side is $-2\hbar\omega_0N_se^2S/\varepsilon$. This gives the first part of (19).

For $S$ use $\varphi_0^2=e^{-z^2/\ell^2}/(\sqrt\pi\,\ell)$ and $\varphi_1=\sqrt2\,(z/\ell)\varphi_0$:

$$G_{01}=\frac{\sqrt2}{\sqrt\pi\,\ell^2}\int_{-\infty}^zz'e^{-z'^2/\ell^2}dz'=-\frac{1}{\sqrt{2\pi}}\,e^{-z^2/\ell^2},$$

$$S=\frac1{2\pi}\int e^{-2z^2/\ell^2}dz=\frac{1}{2\pi}\,\ell\sqrt{\frac\pi2}=\frac{\ell}{2\sqrt{2\pi}} .$$

For the error, expand the diagonal element in the modes: $A_{11}=\sum_k\epsilon_k^2v_{1k}^2$, where $v_{1k}$ is the $01$ component of $v_k$ and $\sum_kv_{1k}^2=1$. Therefore

$$A_{11}-(\hbar\omega_0)^2=\sum_k\left[\epsilon_k^2-(\hbar\omega_0)^2\right]v_{1k}^2. \tag{20}$$

The mode $X$ drops out. Its components obey $X_q/X_{01}=O(N_s)$ for $q\ne01$, so the weight of $01$ left for the other modes is of order $N_s^2$. These modes start from $0\to q$ with $q\geq2$ and lie near $q\hbar\omega_0$, so the brackets are positive. $\square$

Both laws were tested numerically for the well of the example below. At $2\times10^9$ cm$^{-2}$ the softening is 1.0001 times the linear term of (19) with the harmonic $S$. Doubling the density multiplies the error of the single-transition formula by 4.006, close to the factor 4 of a quadratic law.

### Beyond Hartree theory

**Theorem 3 (generalized Kohn theorem).** Let $N$ electrons in the parabolic well interact through any potential that depends on their relative positions alone. Then $Z=\sum_iz_i$ connects only states whose energies differ by $\hbar\omega_0$.

*Proof.* Let $P=\sum_ip_{z,i}$. The kinetic energy gives $[H,Z]=-i\hbar P/m$. The interaction does not change when all electrons are shifted together, so it commutes with $P$. The parabola gives $[H,P]=\tfrac12m\omega_0^2\sum_i[z_i^2,p_{z,i}]=i\hbar m\omega_0^2Z$. Hence

$$[H,[H,Z]]=-\frac{i\hbar}{m}\,i\hbar m\omega_0^2Z=(\hbar\omega_0)^2Z .$$

Between eigenstates $a$ and $b$ this reads $(E_a-E_b)^2Z_{ab}=(\hbar\omega_0)^2Z_{ab}$. $\square$

A case with two particles illustrates the content. They move in one dimension with the repulsion $2\hbar\omega_0\exp[-(z_1-z_2)^2/2\ell^2]$. Diagonalization in products of oscillator functions gives a mean dipole excitation energy of $1.0000000\,\hbar\omega_0$ from the ground state, with an rms spread of $1.5\times10^{-5}\,\hbar\omega_0$. The interaction is not weak: several of the lowest excitation energies differ from the nearest integer multiple of $\hbar\omega_0$ by about $0.38\,\hbar\omega_0$. The states at $0.38$ and $1.38\,\hbar\omega_0$ are excluded by symmetry alone: two are odd under exchange of the particles, and one has even parity. The theorem shows itself first at $2.38\,\hbar\omega_0$. This state has odd parity and is symmetric under exchange, so symmetry allows the transition, yet the dipole operator does not reach it.

An approximate theory keeps this property if its static potential moves rigidly with the density and the same potential, varied to first order, is used in the response. The proof of Theorem 2 then holds with $V_H$ replaced by the full density-dependent potential. Local exchange is an example, with

$$v_x=-\frac{e^2}{4\pi\varepsilon}\left(\frac{3n}{\pi}\right)^{1/3},\qquad \delta v_x=\frac{dv_x}{dn}\,\delta n=-a\,\frac{dv_x}{dn}\,n'=-av_x' .$$

If $v_x$ enters the levels but $\delta v_x$ is left out of the response, the cancellation is lost.

### Worked example

The numbers describe a graded GaAs/AlGaAs well of half-width 50 nm and depth 0.225 eV, with $m=0.067$ free-electron masses, $\varepsilon=12.9\,\varepsilon_0$ and $T=4.2$ K. They give $\hbar^2/m=1.1373$ eV nm² and $e^2/\varepsilon=1.4027$ eV nm. The spring constant is $m\omega_0^2=2(0.225)/50^2=1.80\times10^{-4}$ eV/nm², so

$$\hbar\omega_0=\sqrt{1.80\times10^{-4}\times1.1373}\ {\rm eV}=14.31\ {\rm meV}\quad(3.46\ {\rm THz}),$$

and $\ell=\sqrt{1.1373/0.01431}=8.92$ nm.

Take $N_s=1\times10^{11}$ cm$^{-2}=10^{-3}$ nm$^{-2}$. The harmonic value $S=1.778$ nm gives a first-order softening of $1.4027\times10^{-3}\times1.778$ eV $=2.49$ meV. The self-consistent solution has $E_{10}=11.816$ meV, also a softening of 2.49 meV. Its transition charge is wider, with $S=1.977$ nm. The balance (18) for $0\to1$ is

$$\begin{aligned}
E_{10}^2-(\hbar\omega_0)^2&=-65.10\ {\rm meV}^2,\\
2E_{10}\Delta N\,e^2S/\varepsilon&=2(11.816)(2.7737)=65.55\ {\rm meV}^2,\\
\text{other transitions}&=-0.45\ {\rm meV}^2 .
\end{aligned}$$

The three terms add up to zero. Without the last one, (10) gives $\sqrt{139.62+65.55}=14.324$ meV. This is 0.016 meV too high, or 0.6 % of the depolarization shift of 2.49 meV.

With the well and the temperature held fixed, the density changes the energies as follows. The third decimal serves to compare results within the model.

| $N_s$ (cm$^{-2}$) | $E_{10}$ (meV) | formula (10) | full |
|---|---|---|---|
| $0.5\times10^{11}$ | 13.060 | 14.312 | 14.308 |
| $1\times10^{11}$ | 11.816 | 14.324 | 14.308 |
| $2\times10^{11}$ | 9.384 | 14.373 | 14.308 |
| $4\times10^{11}$ | 6.234 | 11.150 | 14.308 |

At the highest density 28 % of the electrons are in subband 1, and formula (10) fails by 3.2 meV. Its value now lies below $\hbar\omega_0$. Since $A_{11}$ is a weighted mean of the $\epsilon_k^2$, at least one mode must lie at or below 11.15 meV. By Theorem 2 such a mode has no dipole strength. The density at the centre is then 0.905 of $n_+=\varepsilon m\omega_0^2/e^2=1.28\times10^{17}$ cm$^{-3}$. As $V''=m\omega_0^2(1-n/n_+)$, less than a tenth of the bare curvature remains there. The definition of $n_+$ also says that $\omega_0$ is the plasma frequency $\sqrt{e^2n_+/(\varepsilon m)}$ of that density.

Temperature changes the softening but not the resonance: at 77 K and $1\times10^{11}$ cm$^{-2}$, $E_{10}=12.06$ meV and the resonance stays at 14.308 meV. At 4.2 K and the same density, local exchange raises $E_{10}$ to 12.69 meV. The resonance is 14.308 meV with the matching exchange response and 15.10 meV without it.

### The real well

Graded GaAs/AlGaAs wells of this kind are studied by far-infrared spectroscopy at low temperature. The dimensions and material constants used here are rough typical values, and the numbers above are results of the model, not measurements. Real wells break the assumptions of one mass, one permittivity and an unlimited parabola. For $1\times10^{11}$ cm$^{-2}$ the sizes are as follows.

- The mass grows with the aluminium content, taken as 0.30 at the edges. To first order this changes the level spacing by $-0.10$ meV.
- The nonparabolic conduction band, estimated with a gap of 1.52 eV, changes the spacing by $-0.12$ meV.
- The lattice responds more strongly at the resonance than to a static field: the relative permittivity is about 13.4 instead of 12.9. The depolarization field is then screened more than the static Hartree field, and the resonance moves by $-0.08$ meV.
- The gradient of the permittivity changes the resonance by less than 0.01 meV at this density; the change grows with density, to about $-0.04$ meV at $4\times10^{11}$ cm$^{-2}$. Cutting the parabola off at the edges has a negligible effect at 4.2 K.

The first two estimates use the states of the empty well. For the resonance of the filled well the mass term stays at $-0.10$ meV and the band term is $-0.10$ meV instead of $-0.12$ meV. Together the three larger effects amount to about $-0.3$ meV, or 2 % of $\hbar\omega_0$. At 300 K a fraction of about $1\times10^{-4}$ of the electrons would lie beyond the edges even if the parabola continued there. Errors in the grown profile are not included. As the quartic example shows, a departure from the parabola can make the resonance depend on density. The program contains the constants used in these estimates.

## Computed results

```
half-width 50 nm, depth 0.225 eV, T 4.2 K
mass ratio 0.067, static permittivity 12.9
hbar w0 = 14.3079 meV = 3.460 THz
oscillator length = 8.916 nm
e^2/eps = 1.4027 eV nm; hbar^2/m = 1.1373 eV nm^2
equivalent background density = 1.283e+17 cm^-3
Table: Ns (cm^-2), share in subband 1, E10, single, full (meV)
  5.0e+10  5.97e-15  13.0599  14.3117  14.3079
  1.0e+11  1.30e-11  11.8159  14.3235  14.3079
  2.0e+11  1.04e-04  9.3844  14.3728  14.3079
  4.0e+11  2.82e-01  6.2344  11.1497  14.3079
centre density/background at 4e11 = 0.905
Main case, Ns = 1e11 cm^-2:
  Fermi energy (one subband) = 3.573 meV
  length S = 1.9774 nm; harmonic S = 1.7784 nm
  first-order softening = 2.4946 meV
  actual softening = 2.4920 meV
  depolarization shift, full = 2.4920 meV
  single-transition error = 0.01564 meV
  E10^2-(hbar w0)^2 = -65.1003 meV^2
  own depolarization term = 65.5482 meV^2
  terms of other transitions = -0.4479 meV^2
  share of strength in resonance = 1.00000000
77 K: E10 = 12.0568, resonance = 14.3079 meV
low density: softening/linear law = 1.00006
low density: error ratio on doubling Ns = 4.0061
Quartic-distorted well, 1e11 cm^-2 (meV):
  empty spacing = 17.3176; filled E10 = 15.3048
  single = 17.6242; full = 17.6177
  real-time resonance = 17.6179
Local exchange added, parabola, 1e11 cm^-2 (meV):
  E10 = 12.6887
  resonance, matching kernel = 14.3079
  resonance, Hartree kernel only = 15.1031
two particles: mean dipole gap = 1.0000000 hbar w0
two particles: rms spread about 1 = 1.5e-05 hbar w0
two particles: largest non-integer part = 0.3832 hbar w0
Neglected effects, 1e11 cm^-2 (meV):
  finite depth = 8.0e-11
  mass gradient = -0.100
  band nonparabolicity = -0.118
  permittivity gradient, size = 0.003
  lattice dispersion = -0.079 (eps = 13.36)
share of electrons beyond the edges at 300 K = 8.8e-05
```
